# Reaction control in dilute-HF oxide etching: a Damköhler-number estimate: verification in Python

```python
# Result under test: an oxide etching at speed R consumes HF at flux nu*n*R.
# Its load on a diffusion layer is phi = nu*n*R*delta/(D*c_b), and a surface
# reaction of order m has Damkohler number Da = phi/(1-phi)**m.
# Small phi means reaction control. n: oxide formula units per volume;
# nu: HF molecules per formula unit; delta: layer thickness; D: diffusivity;
# c_b: bulk HF concentration; k: first-order surface rate constant.
# Lengths are in angstrom, times in seconds, energies in eV.
import numpy as np
import sympy as sp
from scipy.constants import Boltzmann, elementary_charge, angstrom, nano, minute
from scipy.integrate import solve_ivp
from scipy.special import erfcx


def wall_fraction(speed, order, length, diffusivity, duration, nodes=51):
    """March diffusion in time; return wall concentration / bulk value.

    The wall consumes speed*u**order, with u = concentration/bulk.
    The far end is held at u = 1 and the liquid starts uniform.
    """
    h = length / (nodes - 1)

    def change(time, u):
        du = np.zeros_like(u)
        inflow = diffusivity * (u[1] - u[0]) / h
        du[0] = 2 * (inflow - speed * u[0]**order) / h
        du[1:-1] = diffusivity * (u[2:] - 2*u[1:-1] + u[:-2]) / h**2
        return du

    solution = solve_ivp(change, (0, duration), np.ones(nodes),
                         method="LSODA", t_eval=[duration],
                         rtol=1e-9, atol=1e-11, lband=1, uband=1)
    assert solution.success
    return solution.y[0, -1]


# Element balance for SiO2 + HF -> H2SiF6 + H2O; rows are Si, O, H, F.
balance = sp.Matrix([[1, 0, -1, 0], [2, 0, 0, -1],
                     [0, 1, -2, -2], [0, 1, -6, 0]])
null_vectors = balance.nullspace()
assert len(null_vectors) == 1
hf_per_unit = int(null_vectors[0][1] / null_vectors[0][0])
assert hf_per_unit == 6

# Round model parameters.
oxide_density = 0.02
bulk_hf = 2e-4
diffusivity = 1e11
layer = 5e5
rate_nm_min = 3.0
to_angstrom_s = nano / angstrom / minute
rate = rate_nm_min * to_angstrom_s

flux = hf_per_unit * oxide_density * rate
limiting_flux = diffusivity * bulk_hf / layer
limiting_rate = limiting_flux / (hf_per_unit * oxide_density)
load = flux / limiting_flux
damkohler = load / (1 - load)
rate_constant = damkohler * diffusivity / layer
relaxation_time = layer**2 / diffusivity

# The inferred rate constant must reproduce the input rate in a forward run.
steady_wall = wall_fraction(rate_constant, 1, layer, diffusivity,
                            20 * relaxation_time)
forward_rate = (rate_constant * bulk_hf * steady_wall
                / (hf_per_unit * oxide_density))
assert np.isclose(forward_rate, rate, rtol=1e-6)

# Test the load relation from weak to strong transport control.
for order in (1, 2):
    for trial_da in (damkohler, 0.3, 1.0, 5.0):
        speed = trial_da * diffusivity / layer
        wall = wall_fraction(speed, order, layer, diffusivity,
                             20 * relaxation_time)
        simulated_load = speed * wall**order * layer / diffusivity
        recovered_da = simulated_load / (1 - simulated_load)**order
        assert np.isclose(recovered_da, trial_da, rtol=1e-5)

# After one diffusion time, most of the steady depletion is established.
early_wall = wall_fraction(rate_constant, 1, layer, diffusivity,
                           relaxation_time)
settled_fraction = (1 - early_wall) / (1 - steady_wall)
assert 0.9 < settled_fraction < 1

# Limiting flux with drift away from the wall, from a finite-difference solve.
test_peclet = 0.1
cells = 400
h = 1 / cells
matrix = np.diag(np.full(cells - 1, -2 / h**2))
matrix += np.diag(np.full(cells - 2, 1/h**2 - test_peclet/(2*h)), 1)
matrix += np.diag(np.full(cells - 2, 1/h**2 + test_peclet/(2*h)), -1)
source = np.zeros(cells - 1)
source[-1] = -(1/h**2 - test_peclet/(2*h))
inner = np.linalg.solve(matrix, source)
drift_flux = (4 * inner[0] - inner[1]) / (2 * h)
assert np.isclose(drift_flux, test_peclet / np.expm1(test_peclet), rtol=1e-5)
assert abs(drift_flux - (1 - test_peclet / 2)) < test_peclet**2 / 6
peclet = rate * layer / diffusivity
assert peclet < 1e-4

# Stagnant liquid: compare the closed form with time-dependent diffusion.
still_time = 10 * minute
still_x = rate_constant * np.sqrt(still_time / diffusivity)
still_depletion = 1 - erfcx(still_x)
still_bound = 2 * still_x / np.sqrt(np.pi)
for x in (still_x, 1.0):
    # Eight diffusion lengths make the far boundary effectively infinite.
    wall = wall_fraction(x, 1, 8.0, 1.0, 1.0, nodes=801)
    # The finite grid limits the relative accuracy of the depletion.
    assert np.isclose(1 - wall, 1 - erfcx(x), rtol=1e-3)
    assert 1 - wall < 2 * x / np.sqrt(np.pi)
safe_time = np.pi * diffusivity * (0.1 / (2 * rate_constant))**2
assert 1 - erfcx(rate_constant * np.sqrt(safe_time / diffusivity)) < 0.1

# Apparent activation energy from diffusion runs at nearby temperatures.
boltzmann_ev = Boltzmann / elementary_charge
temperature = 300.0
reaction_energy = 0.4
diffusion_energy = 0.2


def apparent_energy(da):
    return (reaction_energy + da * diffusion_energy) / (1 + da)


for trial_da in (damkohler, 1.0, 5.0):
    log_rates = []
    inverse_energies = []
    for trial_temperature in (temperature - 1, temperature + 1):
        inverse_energy = 1 / (boltzmann_ev * trial_temperature)
        shift = inverse_energy - 1 / (boltzmann_ev * temperature)
        local_d = diffusivity * np.exp(-diffusion_energy * shift)
        local_k = (trial_da * diffusivity / layer
                   * np.exp(-reaction_energy * shift))
        wall = wall_fraction(local_k, 1, layer, local_d,
                             20 * layer**2 / local_d)
        log_rates.append(np.log(local_k * wall))
        inverse_energies.append(inverse_energy)
    measured = -np.diff(log_rates)[0] / np.diff(inverse_energies)[0]
    assert np.isclose(measured, apparent_energy(trial_da), atol=1e-4)

# Conditions for a ten percent load, changing one parameter at a time.
threshold = 0.1
threshold_concentration = flux * layer / (threshold * diffusivity)
threshold_layer = threshold * diffusivity * bulk_hf / flux
threshold_rate = threshold * limiting_rate

# Loads over a broad range of round model parameters.
range_rates = (1.0, 10.0)
range_layers = (1e5, 1e6)
range_concentrations = (1e-4, 1e-3)
range_loads = [hf_per_unit * oxide_density * r * to_angstrom_s * d
               / (diffusivity * c)
               for r in range_rates for d in range_layers
               for c in range_concentrations]
assert max(range_loads) < threshold
assert load < 0.01 and still_depletion < threshold

print(f"HF molecules per oxide unit: {hf_per_unit}")
print(f"Oxide unit density: {oxide_density:.3f} angstrom^-3")
print(f"Bulk HF concentration: {bulk_hf:.2e} angstrom^-3")
print(f"HF diffusivity: {diffusivity:.2e} angstrom^2/s")
print(f"Diffusion-layer thickness: {layer:.2e} angstrom")
print(f"Etch rate: {rate:.3f} angstrom/s")
print(f"Etch rate, converted: {rate_nm_min:.2f} nm/min")
print(f"HF flux consumed: {flux:.4f} angstrom^-2 s^-1")
print(f"Limiting HF flux: {limiting_flux:.2f} angstrom^-2 s^-1")
print(f"Diffusion-limited rate: {limiting_rate:.1f} angstrom/s")
print(f"Diffusion-limited rate, converted: {limiting_rate/to_angstrom_s:.0f} nm/min")
print(f"Transport load phi: {load:.6f} (dimensionless)")
print(f"First-order Damkohler number: {damkohler:.6f} (dimensionless)")
print(f"Second-order Damkohler number: {load/(1-load)**2:.6f} (dimensionless)")
print(f"First-order rate constant: {rate_constant:.2f} angstrom/s")
print(f"Steady wall depletion, simulated: {100*(1-steady_wall):.4f} percent")
print(f"Forward-simulated etch rate: {forward_rate:.6f} angstrom/s")
print(f"Film diffusion time: {relaxation_time:.2f} s")
print(f"Depletion settled after that time: {100*settled_fraction:.1f} percent")
print(f"Recession Peclet number: {peclet:.2e} (dimensionless)")
print(f"Unstirred etch time: {still_time:.0f} s")
print(f"Unstirred x = k sqrt(t/D): {still_x:.5f} (dimensionless)")
print(f"Unstirred wall depletion: {100*still_depletion:.3f} percent")
print(f"Upper bound on that depletion: {100*still_bound:.3f} percent")
print(f"Unstirred time guaranteed below 10 percent: {safe_time:.0f} s")
print(f"Temperature: {temperature:.0f} K")
print(f"Reaction activation energy: {reaction_energy:.3f} eV")
print(f"Diffusion activation energy: {diffusion_energy:.3f} eV")
print(f"Apparent activation energy, example: {apparent_energy(damkohler):.5f} eV")
print(f"Apparent activation energy at Da=1: {apparent_energy(1):.3f} eV")
print(f"HF concentration for phi=0.1: {threshold_concentration:.2e} angstrom^-3")
print(f"Layer thickness for phi=0.1: {threshold_layer:.2e} angstrom")
print(f"Etch rate for phi=0.1: {threshold_rate:.2f} angstrom/s")
print(f"Etch rate for phi=0.1, converted: {threshold_rate/to_angstrom_s:.0f} nm/min")
print(f"Range of rates: {range_rates[0]:.0f} to {range_rates[1]:.0f} nm/min")
print(f"Range of layers: {range_layers[0]:.1e} to {range_layers[1]:.1e} angstrom")
print(f"Range of HF: {range_concentrations[0]:.1e} to {range_concentrations[1]:.1e} angstrom^-3")
print(f"Smallest load in range: {min(range_loads):.2e} (dimensionless)")
print(f"Largest load in range: {max(range_loads):.2e} (dimensionless)")
print("all assertions hold")
```

Running it gives:

```
HF molecules per oxide unit: 6
Oxide unit density: 0.020 angstrom^-3
Bulk HF concentration: 2.00e-04 angstrom^-3
HF diffusivity: 1.00e+11 angstrom^2/s
Diffusion-layer thickness: 5.00e+05 angstrom
Etch rate: 0.500 angstrom/s
Etch rate, converted: 3.00 nm/min
HF flux consumed: 0.0600 angstrom^-2 s^-1
Limiting HF flux: 40.00 angstrom^-2 s^-1
Diffusion-limited rate: 333.3 angstrom/s
Diffusion-limited rate, converted: 2000 nm/min
Transport load phi: 0.001500 (dimensionless)
First-order Damkohler number: 0.001502 (dimensionless)
Second-order Damkohler number: 0.001505 (dimensionless)
First-order rate constant: 300.45 angstrom/s
Steady wall depletion, simulated: 0.1500 percent
Forward-simulated etch rate: 0.500000 angstrom/s
Film diffusion time: 2.50 s
Depletion settled after that time: 93.1 percent
Recession Peclet number: 2.50e-06 (dimensionless)
Unstirred etch time: 600 s
Unstirred x = k sqrt(t/D): 0.02327 (dimensionless)
Unstirred wall depletion: 2.573 percent
Upper bound on that depletion: 2.626 percent
Unstirred time guaranteed below 10 percent: 8700 s
Temperature: 300 K
Reaction activation energy: 0.400 eV
Diffusion activation energy: 0.200 eV
Apparent activation energy, example: 0.39970 eV
Apparent activation energy at Da=1: 0.300 eV
HF concentration for phi=0.1: 3.00e-06 angstrom^-3
Layer thickness for phi=0.1: 3.33e+07 angstrom
Etch rate for phi=0.1: 33.33 angstrom/s
Etch rate for phi=0.1, converted: 200 nm/min
Range of rates: 1 to 10 nm/min
Range of layers: 1.0e+05 to 1.0e+06 angstrom
Range of HF: 1.0e-04 to 1.0e-03 angstrom^-3
Smallest load in range: 2.00e-05 (dimensionless)
Largest load in range: 2.00e-02 (dimensionless)
all assertions hold
```
